Dear colleague,

Your vicinal Ni(111) surface has a mean terrace width $L=3$ nm at $T=700$ K. I treat it as a model: one step wanders between two straight, fixed neighbours a distance $2L$ apart. The steps cannot cross, and no energetic interaction acts between them. Here is a question about this model.

\textbf{Question.} Change one quantity at a time and keep the others fixed:
\begin{itemize}
\item[(a)] raise the temperature to 900 K;
\item[(b)] double the step stiffness $\tilde\beta$, whose assumed starting value is 0.5 eV/nm;
\item[(c)] widen the mean terrace to 4 nm, so that the fixed neighbours move apart to twice that distance.
\end{itemize}
What happens to the standard deviation $\sigma$ of the terrace width, to the probability $p$ of a terrace narrower than $w=0.6$ nm, and to the correlation length $\xi$ along the step?

\textbf{The distribution.} Let $y$ run along the mean step direction and let $x(y)$ be the distance from the left neighbour, so that $0<x<2L$. For small slopes the energy of a wandering path, measured from that of a straight step, is
\begin{equation}
E=\frac{\tilde\beta}{2}\int\left(\frac{dx}{dy}\right)^2 dy .
\end{equation}
In the Boltzmann weight $e^{-E/k_BT}$, a free segment of length $\Delta y$ has a Gaussian displacement with variance $k_BT\,\Delta y/\tilde\beta$. The summed weight $Z(x,y)$ of all paths that reach $x$ therefore obeys a diffusion equation,
\begin{equation}
\frac{\partial Z}{\partial y}=\frac{k_BT}{2\tilde\beta}\,\frac{\partial^2 Z}{\partial x^2},\qquad Z(0,y)=Z(2L,y)=0 ,
\end{equation}
where the boundary conditions remove paths that touch a neighbour. Its modes are $\sin(n\pi x/2L)\,e^{-\lambda_n y}$ with $n=1,2,\dots$ and
\begin{equation}
\lambda_n=\frac{n^2\pi^2k_BT}{8\tilde\beta L^2}.
\end{equation}
Far from both ends of a long step, the $n=1$ mode remains. The weight of a position is the product of the weights arriving from the two sides, which gives the square of this mode. With $s=x/L$ and unit normalisation,
\begin{equation}
P(s)=\sin^2\frac{\pi s}{2},\qquad 0\le s\le 2 .
\end{equation}
The mean of $s$ is 1, and
\begin{equation}
\sigma^2=L^2\left(\frac13-\frac{2}{\pi^2}\right).
\end{equation}

\textbf{Reasoning first.} Heating makes each free segment wander more, so one might expect a broader distribution. But a long step already explores the whole channel, and the walls set the shape of the lowest mode. Temperature and stiffness enter the rates $\lambda_n$ and leave that shape alone. Changes (a) and (b) thus have no effect on $\sigma$ or $p$.

They do affect $\xi$. A hotter step crosses the channel within a shorter length along $y$, so $\xi$ falls. A stiffer step needs a longer length, so $\xi$ rises.

Change (c) stretches the channel. The width $\sigma$ grows in proportion to $L$. Diffusion across the channel needs a length proportional to $L^2$, so $\xi$ grows faster. The fixed threshold $w$ now lies at a smaller $s$, so $p$ falls. Near the wall $P$ varies as $s^2$, which makes $p$ vary as $(w/L)^3$ for small $w/L$.

\textbf{Now the calculation.} Integrating $P$ from 0 to $w/L$, for $w\le 2L$, gives
\begin{equation}
p=\frac{w}{2L}-\frac{1}{2\pi}\sin\frac{\pi w}{L}.
\end{equation}
I define $\xi$ by the slowest exponential decay of the correlation between the displacements $x-L$ at two points of the step. The displacement couples modes 1 and 2, with matrix element $-32L/(9\pi^2)$ between the normalised modes. Hence
\begin{equation}
\xi=\frac{1}{\lambda_2-\lambda_1}=\frac{8\tilde\beta L^2}{3\pi^2k_BT}.
\end{equation}
The model then gives:

\begin{center}
\begin{tabular}{lccc}
\hline
Condition & $\sigma$ (nm) & $p$ (\%) & $\xi$ (nm)\\
\hline
Starting point & 1.08 & 0.645 & 20.2\\
(a) hotter & 1.08 & 0.645 & 15.7\\
(b) stiffer & 1.08 & 0.645 & 40.3\\
(c) wider & 1.45 & 0.275 & 35.8\\
\hline
\end{tabular}
\end{center}

In (a), $\xi$ is multiplied by 0.778, the inverse ratio of the temperatures. In (b) it doubles. In (c), $\sigma$ is multiplied by 1.33 and $\xi$ by 1.78. The cubic estimate multiplies $p$ by 0.422; the full expression gives 0.426.

\textbf{What this means for your data.} If $\sigma$ changes on heating at fixed $L$, at least one premise of the model is violated. If the premises hold, $\sigma$ tells you nothing about the stiffness, but $\xi$ does:
\begin{equation}
\tilde\beta=\frac{3\pi^2k_BT\,\xi}{8L^2}.
\end{equation}